\section*{Generalised index for critical points of an energy-ordered band}

\textbf{Conventions.} The bands of a $d$-dimensional crystal are numbered by energy at each wave vector, and $E$ is one of them. It is a continuous periodic function on the Brillouin zone, which is a torus $T^d$ once opposite faces are identified. A band of this kind may have a cone tip where it touches its neighbour.

The premises are these. There is a finite set of critical points. Everywhere else $E$ is twice continuously differentiable with non-zero gradient. About each critical point there are smooth, smoothly invertible coordinates $\mathbf q=q\,\mathbf n$, with $|\mathbf n|=1$, in which
\begin{equation}
E=E_c+q^{a}g(\mathbf n),\qquad a>0 ,
\label{local}
\end{equation}
where $g$ is smooth on the unit sphere and has non-zero gradient along the sphere wherever $g=0$. The falling directions are $L=\{\mathbf n: g(\mathbf n)<0\}$.

The symbol $\chi$ denotes the Euler characteristic that is unchanged by continuous deformation (homotopy). Thus $\chi=0$ for the empty set and for a circle, and $\chi=1$ for a point, an arc or a ball, with or without its boundary. For the closed regions used below,
\begin{equation}
\chi(A\cup B)=\chi(A)+\chi(B)-\chi(A\cap B).
\label{incl}
\end{equation}

\subsection*{Problem 1. Crossing one critical energy}

Let $M_\pm$ be the parts of the zone with $E\le E_c\pm\varepsilon$, where $\varepsilon>0$ is small and the energy window contains one critical point. Show that $\chi(M_+)-\chi(M_-)=1-\chi(L)$.

\textbf{Solution.} Surround the critical point by a small ball $B$, $q\le\delta$, and then choose $\varepsilon$ small enough for the steps below. Cut each region along the surface of $B$.

\emph{Inside, upper level.} The condition is $q^a g\le\varepsilon$. If a point satisfies it, so does every point between it and the centre. The set therefore shrinks to the centre, and its characteristic is 1.

\emph{Inside, lower level.} The condition is $q^a g\le-\varepsilon$. It stays satisfied when a point moves radially outwards. The set therefore slides onto its part in the surface of $B$, where $g\le-\varepsilon/\delta^a$.

\emph{On the surface.} The two regions meet the surface in the sets $g\le\pm\varepsilon/\delta^a$. The gradient of $g$ does not vanish on $g=0$, so for small $\varepsilon$ it does not vanish in the strip between these levels. Flow along this gradient deforms both sets into $L$, and each has characteristic $\chi(L)$.

\emph{Outside.} In the energy window the gradient of $E$ is non-zero, and on the surface of $B$ its tangential part is non-zero too. A downward flow can thus be chosen that runs along the surface there. It deforms the outer part of $M_+$ into the outer part of $M_-$, so both have the same characteristic $X$.

Equation (\ref{incl}) now gives
\begin{equation}
\chi(M_+)=X+1-\chi(L),\qquad
\chi(M_-)=X+\chi(L)-\chi(L)=X ,
\end{equation}
and the difference is
\begin{equation}
\chi(M_+)-\chi(M_-)=1-\chi(L)\equiv I .
\label{index}
\end{equation}
This defines the index $I$ of the critical point. If several critical points share one energy, a separate ball is cut out around each, and their indices add.

\subsection*{Problem 2. The sum over the zone}

Show that the indices of all critical points of the band add up to zero.

\textbf{Solution.} Raise an energy level $\mathcal E$ from below the band to above it, and follow the region $E\le\mathcal E$. Between critical energies the flow with velocity $-\nabla E/|\nabla E|^2$ lowers $E$ at unit rate and deforms the region at a higher level into that at a lower one. Its characteristic is then constant. At a critical energy it changes by the indices found there, by (\ref{index}).

The region is empty at the start and is the whole torus at the end. The characteristic of a product is the product of the characteristics, so $\chi(T^d)=\chi(S^1)^d=0$. Hence
\begin{equation}
\sum_c I_c=\sum_c\left[1-\chi(L_c)\right]=\chi(T^d)-\chi(\emptyset)=0 .
\label{sum}
\end{equation}
The exponent $a$ and the analyticity of $E$ at the critical point have dropped out. What counts is the shape of the set of falling directions.

\subsection*{Problem 3. Ordinary critical points and cones in $d$ dimensions}

(a) Find $I$ for a non-degenerate quadratic critical point with $m$ falling axes. (b) Find $I$ for a cone tip that is a maximum or a minimum.

\textbf{Solution.} (a) The Morse lemma supplies coordinates in which
\begin{equation}
E-E_c=-q_1^2-\dots-q_m^2+q_{m+1}^2+\dots+q_d^2 .
\end{equation}
For $m=0$ the set $L$ is empty and $I=1$. For $m\ge1$, a direction in $L$ stays in $L$ while its last $d-m$ components are reduced to zero and the vector is renormalised. This deforms $L$ into the sphere $S^{m-1}$, whose characteristic is $1+(-1)^{m-1}$. Therefore
\begin{equation}
I=1-\left[1+(-1)^{m-1}\right]=(-1)^m ,
\label{morse}
\end{equation}
which covers $m=0$ as well. If all critical points are of this kind and $N_m$ of them have $m$ falling axes, (\ref{sum}) becomes the Morse relation $\sum_m(-1)^mN_m=0$.

(b) At a conical minimum $L$ is empty and $I=1$. At a conical maximum $L$ is the full sphere $S^{d-1}$, so $I=(-1)^d$. A cone tip thus has the index of a smooth extremum of the same type. In two dimensions both types count $+1$.

\subsection*{Problem 4. Counting sign changes in two dimensions}

Let $d=2$, so that $E-E_c=r^a g(\theta)$, and let $g$ change sign $2p$ times around the circle. (a) Show that $I=1-p$. (b) Confirm this from the number of turns made by $\nabla E$ along a small anticlockwise loop. (c) Evaluate the index of a cone tip, an ordinary saddle and a monkey saddle.

\textbf{Solution.} (a) For $p\ge1$ the zeros of $g$ divide the circle into $2p$ arcs on which $E$ alternately rises and falls. The set $L$ consists of $p$ arcs, and $\chi(L)=p$. For $p=0$ it is either empty or the full circle, and $\chi(L)=0$. In every case
\begin{equation}
I=1-p .
\label{planar}
\end{equation}

(b) The radial and azimuthal components of the gradient are
\begin{equation}
\partial_rE=r^{a-1}\,a\,g(\theta),\qquad
\frac1r\,\partial_\theta E=r^{a-1}g'(\theta).
\end{equation}
The gradient thus points at the angle $\theta+\alpha$, where $\alpha$ is the polar angle of the plane vector $(a g,\,g')$. This vector never vanishes, because $g'\ne0$ where $g=0$.

Where $g$ changes from negative to positive, $g'>0$, and the vector crosses the upper vertical axis from left to right. Where $g$ changes from positive to negative, $g'<0$, and it crosses the lower vertical axis from right to left. Both crossings are clockwise. From each crossing to the next $\alpha$ changes by $-\pi$, so over the loop it changes by $-2\pi p$. For $p=0$ the vector stays on one side of the vertical axis, and the net change is zero. The angle $\theta$ itself adds $2\pi$. The gradient makes
\begin{equation}
\frac{2\pi-2\pi p}{2\pi}=1-p
\end{equation}
turns, in agreement with (\ref{planar}).

(c) A cone tip, $E-E_c=\pm v r$ with $v>0$, has no sign change: $p=0$ and $I=+1$. An ordinary saddle, $g=\cos2\theta$, has $p=2$ and $I=-1$. A monkey saddle, $g=\cos3\theta$ with $a=3$, has $p=3$ and $I=-2$. A regular point, where $E$ is linear in $\mathbf q$ with non-zero slope, has $p=1$ and $I=0$; it adds nothing to the sum.

\subsection*{Problem 5. Critical points of the graphene $\pi$ band}

Take the nearest-neighbour tight-binding model of graphene with orthogonal orbitals, one per atom, hopping energy $-t$ with $t>0$, and site energy zero. With $\phi_1=\mathbf k\cdot\mathbf a_1$ and $\phi_2=\mathbf k\cdot\mathbf a_2$, where $\mathbf a_1,\mathbf a_2$ are primitive lattice vectors enclosing an angle of $\pi/3$, the lower band is
\begin{equation}
E=-t|f|,\qquad f=1+e^{i\phi_1}+e^{i\phi_2}.
\label{band}
\end{equation}
Find and classify all its critical points.

\textbf{Solution.} The zone is the torus on which $\phi_1$ and $\phi_2$ are defined modulo $2\pi$. Squaring the modulus gives
\begin{equation}
F\equiv|f|^2=3+2\cos\phi_1+2\cos\phi_2+2\cos(\phi_1-\phi_2).
\end{equation}
Where $f\ne0$, the gradients of $E$ and $F$ vanish together. Where $f=0$, $F$ has its minimum and its gradient vanishes too. All candidates therefore obey
\begin{equation}
\sin\phi_1+\sin(\phi_1-\phi_2)=0,\qquad
\sin\phi_2-\sin(\phi_1-\phi_2)=0 .
\end{equation}
The sum of the two equations is $\sin\phi_1+\sin\phi_2=0$, so either $\phi_2=-\phi_1$ or $\phi_2=\phi_1+\pi$.

In the first case the first equation becomes $\sin\phi_1(1+2\cos\phi_1)=0$, with the solutions $\phi_1=0,\ \pi,\ \pm2\pi/3$. In the second case it becomes $\sin\phi_1=0$, with the solutions $\phi_1=0,\ \pi$. There are six points:
\begin{equation}
\begin{array}{lll}
\Gamma: & (0,0), & E=-3t,\\
M: & (\pi,\pi),\ (0,\pi),\ (\pi,0), & E=-t,\\
K,K': & \pm(2\pi/3,-2\pi/3), & E=0 .
\end{array}
\end{equation}

At a critical point with $F\ne0$ the second derivatives of $E$ are those of $F$ times $-t/(2\sqrt F)$. At $\Gamma$ this gives
\begin{equation}
E\simeq-3t+\frac t3\left(\phi_1^2-\phi_1\phi_2+\phi_2^2\right),
\label{gamma}
\end{equation}
a minimum. At each $M$ point the determinant of second derivatives of $F$ is $-4$, and that of $E$ is $-t^2$. These are three ordinary saddles.

At $K$ and $K'$ use $\operatorname{Re}f$ and $\operatorname{Im}f$ as local coordinates. Their Jacobian determinant is
\begin{equation}
J=\frac{\partial(\operatorname{Re}f,\operatorname{Im}f)}{\partial(\phi_1,\phi_2)}
=\sin(\phi_2-\phi_1)=\pm\frac{\sqrt3}{2}\ne0 ,
\label{jac}
\end{equation}
so the coordinates are admissible. In them $E=-t|f|$ has the form (\ref{local}) with $a=1$ and $g=-t$. These are two cone tips, both maxima of the lower band.

\subsection*{Problem 6. Equal index, different density of states}

Find the leading density of states $D$, per unit cell and spin direction, just above the minimum at $\Gamma$ and just below the two cone tips. Evaluate both for an assumed hopping energy $t=3$ eV.

\textbf{Solution.} The number of states in a region of the zone, per cell and spin direction, is its area in the $(\phi_1,\phi_2)$ plane divided by $4\pi^2$.

At an energy $\eta$ above the minimum, (\ref{gamma}) gives the ellipse $\phi_1^2-\phi_1\phi_2+\phi_2^2\le3\eta/t$. The determinant of this quadratic form is $3/4$, so the area is $2\sqrt3\,\pi\eta/t$. Division by $4\pi^2$ and differentiation give
\begin{equation}
D_\Gamma=\frac{\sqrt3}{2\pi t}.
\end{equation}

Below the tips, the states between $E$ and 0 fill the discs $|f|\le|E|/t$ around $K$ and $K'$. By (\ref{jac}) the area of each in the $(\phi_1,\phi_2)$ plane is, to leading order, $\pi(E/t)^2/(\sqrt3/2)$. The two together hold $E^2/(\sqrt3\,\pi t^2)$ states, and
\begin{equation}
D_K=\frac{2|E|}{\sqrt3\,\pi t^2}.
\end{equation}

In the model the density of states jumps at the band bottom from zero to 0.0919 per eV. At 0.5 eV below the tips the leading term is 0.0204 per eV, and it vanishes linearly at the tips. Minimum and tip both have index $+1$, yet one gives a step and the other a linear zero. The index records the topology of the constant-energy contours, while the exponent $a$ enters the density of states.

\subsection*{Problem 7. The index sum for graphene}

(a) Apply (\ref{sum}) to the lower $\pi$ band. (b) Follow $\chi$ of the region $E\le\mathcal E$ through the band, and check its value between the saddles and the tips independently. (c) Treat the upper band $E=+t|f|$.

\textbf{Solution.} (a) By (\ref{planar}) the contributions are
\begin{equation}
\begin{array}{lccc}
\text{critical point} & p & \text{number} & \text{contribution}\\
\text{minimum }\Gamma & 0 & 1 & +1\\
\text{saddles }M & 2 & 3 & -3\\
\text{cone tips }K,K' & 0 & 2 & +2
\end{array}
\end{equation}
and their sum is
\begin{equation}
1-3+2=0 ,
\end{equation}
as (\ref{sum}) requires. A count of the smooth critical points alone would give $-2$; the cone tips supply the missing $+2$.

(b) Adding the indices in order of energy gives
\begin{equation}
\chi(E\le\mathcal E)=
\begin{cases}
0, & \mathcal E<-3t,\\
1, & -3t<\mathcal E<-t,\\
-2, & -t<\mathcal E<0,\\
0, & \mathcal E\ge0 .
\end{cases}
\end{equation}
For the check, take $-t<\mathcal E<0$. The part of the zone above $\mathcal E$ contains no critical points except the two tips, so uphill flow contracts it towards them, and it consists of two discs. The region below $\mathcal E$ is a torus with two discs removed. Each disc has characteristic 1 and meets the rest in a circle of characteristic 0, so (\ref{incl}) gives $\chi=0-2=-2$, as found.

(c) Reversing the sign of $E$ turns the minimum at $\Gamma$ into a maximum, leaves the $M$ points saddles and turns the tips into conical minima. The number of sign changes at each point is unaltered. The indices are again $+1$, three times $-1$, and twice $+1$, and the upper band obeys the same balance:
\begin{equation}
I_\Gamma+3I_M+2I_K=1-3+2=0 .
\end{equation}